# Screw Dislocation as an Aharonov–Bohm Line: Transport Width and Resistivity

## 1. Definitions and conventions

A straight screw dislocation lies along $z$. Its Burgers vector has length $b$, a lattice translation along $z$. An electron has crystal wavevector $k_z$ along the line and $k\equiv k_\perp$ across it. The in-plane band is isotropic and parabolic with mass $M$; the letter $m$ is kept for the angular number. Polar coordinates $(r,\theta)$ are centred on the line, and $\theta=0$ is the direction of incidence, $+x$. The flux number is

$$\alpha=\frac{k_z b}{2\pi}.$$

Since $k_z$ is conserved, scattering takes place in the plane and its strength is a length. With $dw/d\theta$ the differential width, the transport width weights each deflection by the forward momentum it removes:

$$w_{\rm tr}=\int_0^{2\pi}(1-\cos\theta)\,\frac{dw}{d\theta}\,d\theta .$$

The result to be derived is

$$\boxed{\,w_{\rm tr}=\frac{2}{k_\perp}\sin^2\frac{k_z b}{2}\,}$$

It holds for waves long compared with the bonds, under two further assumptions. The bonds between labelled lattice neighbours keep their strength ("rigid bonds"), and the wave stays regular on the line. The second assumption is stronger than the absence of a core potential: with $a$ the bond length or core size, it needs $(ka)^{2\alpha}\ll1$ and $(ka)^{2(1-\alpha)}\ll1$, where $\alpha$ is reduced to $0<\alpha<1$ (section 4).

## 2. Where the phase comes from

Follow the lattice planes once around the line: plane $n$ joins on to plane $n+1$. Place this mismatch on a cut running outward from the line. Away from the cut a bond joins sites of the same plane; across it a bond joins plane $n$ to plane $n+1$.

The layers repeat along $z$, so the amplitude can be taken as $\psi_n=e^{ik_z nb}\psi$. A bond of strength $-t$ across the cut contributes

$$-t\,\psi_{n+1}=-t\,e^{ik_z b}\,\psi_n .$$

Each $k_z$ therefore gives a plane problem in which a loop around the line collects the phase $k_zb=2\pi\alpha$. A change of phase of the site amplitudes moves this phase between bonds without altering the loop total. It can be spread evenly, so that a bond spanning the angle $\Delta\theta$ carries $e^{i\alpha\Delta\theta}$. For waves long compared with the bonds, a step $\boldsymbol\delta$ then gives

$$e^{i\alpha\Delta\theta}\psi(\mathbf r+\boldsymbol\delta)\simeq\left[1+\boldsymbol\delta\cdot\mathbf D+\tfrac12(\boldsymbol\delta\cdot\mathbf D)^2\right]\psi,\qquad \mathbf D=\nabla+i\alpha\nabla\theta .$$

Opposite steps cancel the linear term, leaving $-\mathbf D^2\psi=k^2\psi$. This is the Aharonov–Bohm problem, with angular derivative $D_\theta=\partial_\theta+i\alpha$.

The lattice statement was tested on a block of $6\times6\times5$ sites with a real screw cut. Its levels agree with those of five flux-threaded sheets to $1.2\times10^{-14}$ of the hopping energy, while the dislocation moves levels by up to 0.390 of that energy.

Writing $\psi=e^{-ij\theta}\psi'$ with integer $j$ replaces $\alpha$ by $\alpha-j$. It is thus enough to treat $0<\alpha<1$; integer $\alpha$ gives no scattering.

## 3. What "neglecting strain" has to mean

A truly free electron cannot be scattered by a dislocation, because it does not see the lattice. To find where the phase goes, use the lattice-following height $\zeta=z-b\theta/2\pi$ and write the wave as $e^{ik_z\zeta}\chi(r,\theta)$. At fixed $z$, the chain rule gives

$$\partial_\theta\left(e^{ik_z\zeta}\chi\right)=e^{ik_z\zeta}\left(\partial_\theta-i\alpha\right)\chi .$$

The wave must be single-valued in space. One turn at fixed $z$ lowers $\zeta$ by $b$, so $\chi(\theta+2\pi)=e^{ik_zb}\chi(\theta)$. Hence $\chi=e^{i\alpha\theta}g$ with $g$ single-valued, and

$$(\partial_\theta-i\alpha)\,e^{i\alpha\theta}g=e^{i\alpha\theta}\,\partial_\theta g .$$

No flux remains. The term $-i\alpha$ comes from the shear of the lattice coordinates and cancels the topological phase.

With rigid bonds this shear term is absent, and $\partial_\theta(e^{i\alpha\theta}g)=e^{i\alpha\theta}(\partial_\theta+i\alpha)g$, as in section 2. A simple case is an in-plane bond of length $a$ between $s$ orbitals. If shear displaces one end by $s$ along $z$, its length becomes $\sqrt{a^2+s^2}\simeq a+s^2/2a$, so its strength does not change to first order. Bonds inclined to the plane do change to first order. In an fcc crystal with the line along $\langle110\rangle$, as in section 9, 8 of the 12 nearest-neighbour bonds are inclined.

An interpolating model keeps a fraction $\lambda$ of the free-electron shear term. Replacing $-i\alpha$ by $-i\lambda\alpha$ leaves the net flux $(1-\lambda)\alpha$. The strain term has the same range and the same order in $b$ as the phase, so dropping it is a statement about the bonds and not a small-parameter approximation.

## 4. Partial waves

Insert $\psi=R(r)e^{im\theta}$ into $-\mathbf D^2\psi=k^2\psi$:

$$R''+\frac{R'}{r}+\left[k^2-\frac{(m+\alpha)^2}{r^2}\right]R=0 .$$

The regular solution is $J_\nu(kr)$ with $\nu=|m+\alpha|$. This choice is the limit of a shrinking impenetrable core: a hard core with $kR=10^{-6}$ gave the boxed width to within one part in a thousand for $\alpha=0.4$ and $0.5$. For $\alpha$ near 0 or 1 the limit is approached very slowly, because the correction falls only as a small power of $kR$; there even a thin core can change the width strongly. The same slow approach occurs with no core potential at all. A lattice cuts off the term $\alpha^2/r^2$ at a distance of order $a$, so the $m=0$ wave outside is $J_\alpha+cJ_{-\alpha}$ with $c$ falling only as $(ka)^{2\alpha}$. When $\alpha\ln(1/ka)\ll1$, $c\to1$, this wave is hardly shifted, and the transport width is half the boxed value. On a rigid-bond square lattice with the flux through one plaquette and $ka\approx0.04$, the width is about 0.51, 0.62, 0.92 and 1.00 of the boxed value for $\alpha=0.03$, 0.1, 0.28 and 0.5.

The total wave is $\psi=\sum_m a_mJ_\nu(kr)e^{im\theta}$. At large $r$,

$$J_\nu(kr)\simeq\frac{1}{\sqrt{2\pi kr}}\left[e^{i(kr-\pi/4)}e^{-i\pi\nu/2}+e^{-i(kr-\pi/4)}e^{i\pi\nu/2}\right].$$

A free plane wave is $e^{ikx}=\sum_m i^{|m|}J_{|m|}(kr)e^{im\theta}$. Its incoming coefficient is $i^{|m|}e^{i\pi|m|/2}=(-1)^m$ and its outgoing coefficient is 1. The dislocation must not alter the incoming part, so $a_me^{i\pi\nu/2}=(-1)^m$, or

$$a_m=(-1)^me^{-i\pi\nu/2}.$$

The outgoing coefficient becomes $s_m=a_me^{-i\pi\nu/2}=(-1)^me^{-i\pi\nu}$. For $m\ge0$, $\nu=m+\alpha$; for $m\le-1$, $\nu=-m-\alpha$. Therefore

$$s_m=e^{-i\pi\alpha}\ (m\ge0),\qquad s_m=e^{+i\pi\alpha}\ (m\le-1).$$

Waves passing on the two sides of the line differ in phase by $2\pi\alpha=k_zb$.

## 5. Angular distribution and transport width

The extra outgoing wave is $f(\theta)e^{ikr}/\sqrt r$ with

$$f=\frac{e^{-i\pi/4}}{\sqrt{2\pi k}}\sum_m(s_m-1)e^{im\theta}.$$

For $\theta\neq0$ the sums are defined by damping the large-$|m|$ terms and then removing the damping:

$$\sum_{m\ge0}e^{im\theta}=\frac1{1-e^{i\theta}},\qquad \sum_{m\le-1}e^{im\theta}=\frac{e^{-i\theta}}{1-e^{-i\theta}}=-\frac1{1-e^{i\theta}} .$$

The terms $-1$ cancel between the two halves, so

$$\sum_m(s_m-1)e^{im\theta}=\frac{e^{-i\pi\alpha}-e^{i\pi\alpha}}{1-e^{i\theta}}=\frac{-2i\sin\pi\alpha}{1-e^{i\theta}} .$$

With $|1-e^{i\theta}|^2=4\sin^2(\theta/2)$,

$$\frac{dw}{d\theta}=|f|^2=\frac{\sin^2\pi\alpha}{2\pi k\,\sin^2(\theta/2)} .$$

The total width diverges at small angles, because the phase difference between the two sides persists at any distance. The transport weight $1-\cos\theta=2\sin^2(\theta/2)$ removes the divergence:

$$w_{\rm tr}=\int_0^{2\pi}\frac{\sin^2\pi\alpha}{\pi k}\,d\theta=\frac{2}{k}\sin^2\pi\alpha .$$

Since $\pi\alpha=k_zb/2$, this is the boxed result. The integrand is constant: equal ranges of angle remove equal amounts of forward momentum. For $k=1.3$ and $\alpha=0.3$ in dimensionless units, integrating the damped partial-wave sum gave 1.0048, against 1.0069 from the formula; the damping allows errors of about one percent.

## 6. A second derivation, from momentum flow

The first route separates incident from scattered waves, which is delicate near $\theta=0$. The momentum carried through a circle needs no such separation.

Away from the line $D_x$ and $D_y$ commute, so $p_j\psi=-i\hbar D_j\psi$ obeys the same wave equation as $\psi$. The net outflow of momentum component $j$ is the current formed from these two solutions,

$$F_j=\frac{\hbar}{2Mi}\oint\left[\psi^*\partial_r(p_j\psi)-(p_j\psi)\,\partial_r\psi^*\right]r\,d\theta .$$

Take the combinations $D_\pm=D_x\pm iD_y=e^{\pm i\theta}\left(\partial_r\pm\frac ir D_\theta\right)$. On one partial wave,

$$D_\pm\left[J_\nu e^{im\theta}\right]=e^{i(m\pm1)\theta}\left[\partial_r\mp\frac{m+\alpha}{r}\right]J_\nu(kr).$$

The Bessel recurrences are $J_\nu'-\nu J_\nu/x=-J_{\nu+1}$ and $J_\nu'+\nu J_\nu/x=J_{\nu-1}$. Apply $D_+$:

- For $m\ge0$ the result is $-kJ_{\nu+1}$, which is the radial function already present at $m+1$. A function has zero Wronskian with itself, so nothing flows.
- For $m\le-2$ the result is $kJ_{\nu-1}$, again the function present at $m+1$. Nothing flows.
- For $m=-1$, $\nu=1-\alpha$ and the result is $kJ_{-\alpha}$. At $m=0$ the wave contains $J_\alpha$, a different function.

Thus one pair contributes. Its Wronskian is $J_\alpha J_{-\alpha}'-J_{-\alpha}J_\alpha'=-2\sin(\pi\alpha)/(\pi kr)$, and

$$F_x+iF_y=(-i\hbar)\frac{\hbar}{2Mi}\,2\pi r\,k^2\,a_0^*a_{-1}\left(-\frac{2\sin\pi\alpha}{\pi kr}\right)=\frac{2\hbar^2k}{M}\sin(\pi\alpha)\,a_0^*a_{-1}.$$

From section 4, $a_0=e^{-i\pi\alpha/2}$ and $a_{-1}=-e^{-i\pi(1-\alpha)/2}$, so $a_0^*a_{-1}=ie^{i\pi\alpha}$. The operator $D_-$ links $m=0$ to $m=-1$ in the same way and gives the complex conjugate, so $F_x$ and $F_y$ are real. The incident momentum flux per unit length is $\hbar^2k^2/M$. Dividing by it and using $2i\sin(\pi\alpha)e^{i\pi\alpha}=e^{2\pi i\alpha}-1$,

$$\frac{F_x+iF_y}{\hbar^2k^2/M}=\frac{e^{2\pi i\alpha}-1}{k}=-\frac{2\sin^2\pi\alpha}{k}+i\,\frac{\sin2\pi\alpha}{k}.$$

The radius has dropped out. The real part is $-w_{\rm tr}$, the loss of forward momentum. The imaginary part is a sideways transfer with transverse width $\sin(k_zb)/k$, which reverses with the sign of $k_z$ or of $b$. For $k=1.3$, $\alpha=0.25,0.5,0.8$ and $r=3,7$, the flow computed from the full wave agreed with both parts to $2.1\times10^{-14}$.

## 7. Reading the result

For a small phase the formula gives $w_{\rm tr}\simeq k_z^2b^2/(2k_\perp)$. This form needs $\alpha\ln(1/ka)\gg1$; in the opposite case, $\alpha\to0$ at fixed $ka$, a lattice with no core potential gives half of it (section 4). An electron moving purely across the line is not scattered. The width is greatest, $2/k_\perp$, when $k_zb=\pi$ and the two sides interfere in antiphase. At $k_zb=2\pi$ the wave fits the displaced lattice and the width vanishes.

For $N$ parallel lines per unit area, scattering independently, the momentum relaxation rate is density times speed times width:

$$\Gamma=N\frac{\hbar k_\perp}{M}w_{\rm tr}=\frac{2\hbar N}{M}\sin^2\frac{k_zb}{2}.$$

The factor $k_\perp$ cancels.

## 8. From width to resistivity

Assume a spherical Fermi surface of radius $k_F$, carrier density $n$, and isotropic background scattering at rate $1/\tau_0$. Put $k_z=k_Fu$. Averaged over azimuth, $v_x^2=v_F^2(1-u^2)/2$; the average over $u$ brings another $\frac12$, and normalization by $\langle v_x^2\rangle=v_F^2/3$ brings 3. The Fermi average is therefore

$$\langle A\rangle=\frac34\int_{-1}^{1}(1-u^2)A(u)\,du,\qquad \langle1\rangle=1 .$$

To first order in $N$, the conductivity across the lines is $(ne^2\tau_0/M)(1-\tau_0\langle\Gamma\rangle)$. Inverting it gives $\Delta\rho=(M/ne^2)\langle\Gamma\rangle$, or

$$\frac{\Delta\rho}{N}=\frac{2\hbar}{ne^2}\,S,\qquad S=\left\langle\sin^2\frac{xu}{2}\right\rangle,\quad x=k_Fb .$$

The mass has cancelled. To evaluate $S$, write $\sin^2(xu/2)=\frac12(1-\cos xu)$ and integrate by parts. The boundary term vanishes because $1-u^2=0$ at $u=\pm1$:

$$\int_{-1}^1(1-u^2)\cos xu\,du=\frac2x\int_{-1}^1u\sin xu\,du=\frac4x\left(\frac{\sin x}{x^2}-\frac{\cos x}{x}\right)=\frac{4j_1(x)}{x}.$$

Hence

$$S=\frac12\left[1-\frac{3j_1(x)}{x}\right].$$

For small $x$, $j_1\simeq x/3-x^3/30$ gives $S\simeq x^2/20$; for large $x$, $S\to\frac12$.

Along the lines $\Delta\rho=0$, because scattering conserves $k_z$ and so $v_z$. For random line directions the first-order result is the mean of $(\Delta\rho,\Delta\rho,0)$, two thirds of the value across the lines.

**Beyond first order.** The sideways transfer turns the in-plane velocity at the rate $\omega=(\hbar N/M)\sin k_zb$. If all lines have the same sign, the conductivity contains $\langle{\rm Re}\,[1+\tau_0(\Gamma+i\omega)]^{-1}\rangle$. The off-diagonal conductivity vanishes, because $\omega$ is odd in $k_z$ while $\Gamma$ is even, so the diagonal part can be inverted alone. Expanding and inverting to second order,

$$\frac{\rho}{\rho_0}=1+\tau_0\langle\Gamma\rangle-\tau_0^2\left(\langle\Gamma^2\rangle-\langle\Gamma\rangle^2\right)+\tau_0^2\langle\omega^2\rangle .$$

The spread of $\Gamma$ lowers the resistivity, since weakly scattered electrons carry more of the current. The turning raises it. For equal numbers of both signs $\omega$ averages to zero.

## 9. Worked example: copper geometry

Take an fcc model of Cu with the lattice parameter set to 0.361 nm, one carrier per atom and the free-electron mass. The background resistivity is set to 1.7 µΩ cm, roughly the room-temperature value. The dislocation density, $1.0\times10^{11}$ cm$^{-2}$ or $10^{15}$ m$^{-2}$, stands for heavily worked metal; well-annealed metal has far less, and $\Delta\rho$ falls in proportion.

The Burgers vector is $b=0.361/\sqrt2=0.2553$ nm. Four atoms per cubic cell give $n=8.50\times10^{28}$ m$^{-3}$ and $k_F=(3\pi^2n)^{1/3}=13.60$ nm$^{-1}$.

For an electron with $k_z=k_F/2=6.802$ nm$^{-1}$, $k_\perp=11.781$ nm$^{-1}$ and $k_zb=1.736$ rad. Then

$$w_{\rm tr}=\frac{2\times0.5824}{11.781\ {\rm nm^{-1}}}=0.099\ {\rm nm}=9.9\times10^{-11}\ {\rm m}.$$

The transverse width is 0.084 nm. The dislocation scattering rate at this $k_z$ is $1.35\times10^{11}$ s$^{-1}$, against a background rate of $4.07\times10^{13}$ s$^{-1}$.

For the whole Fermi surface $x=3.47$ and $S=0.394$, so

$$\frac{\Delta\rho}{N}=9.66\times10^{-26}\times0.394=3.8\times10^{-26}\ \Omega\,{\rm m^3}.$$

Multiplying by $N$ gives $\Delta\rho=3.8\times10^{-11}$ Ω m $=0.0038$ µΩ cm across the lines, about 0.2% of the background. For random directions the specific value is $2.5\times10^{-26}$ Ω m³.

## 10. What the model leaves out

**Shear coupling.** With half the free-electron shear term, $\lambda=\frac12$, $S$ falls from 0.394 to 0.135; with all of it, $S=0$. The conduction electrons of Cu are fairly close to free, so this assumption is a serious one.

**Core.** An impenetrable core raises $S$ to 2.8 for radius $b/2$ and to 4.8 for radius $b$. The latter is 12 times the phase-only value and corresponds to $4.6\times10^{-25}$ Ω m³. A hard wall is a harsh model of a core, but it shows that a core can outweigh the phase: the same cylinders with the phase removed give the same $S$ to the digits shown. A core can also act the other way. If the flux is placed on a ring of finite radius with no potential, $S$ falls to 0.28 for radius $0.1b$ and to 0.16 for radius $b/2$, so 0.394 is not a lower bound. The Fermi wavelength, 0.46 nm, is also less than twice $b$, so the long-wave treatment is weak near the line.

**Splitting.** In fcc metals the screw dislocation splits into two partials joined by a stacking fault. Treating them crudely as two independent lines with half the phase each, and ignoring the fault, gives $S=0.27$.

**Comparison with real copper.** The measured dislocation resistivity of Cu is roughly of order $10^{-25}$ Ω m³. Measurements are made on lines of all directions and of mixed edge and screw character. For random directions the phase-only value, $2.5\times10^{-26}$ Ω m³, lies below this and the hard core of radius $b$, $3.1\times10^{-25}$ Ω m³, somewhat above it. The phase term alone therefore does not predict the resistivity of Cu. Real Cu breaks the assumptions of rigid bonds and of an empty core; the crude models above show that either can change the number by a factor of about three or more. Its Fermi surface is also not a sphere, an effect not sized here.

**Independent lines.** The mean line spacing is 31.6 nm, so $k_F$ times the spacing is about 430. The far-field form of the scattered wave needs $kr\theta^2\gg1$. At a distance of one spacing it is therefore incomplete below angles of order $430^{-1/2}\approx0.05$ rad, and is reached to within about 6% at 0.1 rad. Since equal angles contribute equally to $w_{\rm tr}$, this range holds only a few percent of the width, so the estimated effect of neighbouring lines is small.

**Temperature and purity.** The thermal energy at 300 K is 0.4% of the Fermi energy. With the room-temperature background and mixed line signs, the full conductivity integral gives 0.998 of the linear $\Delta\rho$. If the background is made 100 times weaker at fixed $N$, the ratio is 0.88 for mixed signs and 1.02 for equal signs. The difference between these two values is due to the turning rate $\omega$, the one quantity changed between them. The near agreement with the linear law for equal signs is a partial cancellation between the spread of $\Gamma$ and the turning, so it should not be expected in general. To find a safe condition, put $g=\hbar N/M$. Then $\Gamma=g(1-\cos k_zb)$ and $\omega=g\sin k_zb$, so $\Gamma^2\le2g\Gamma$ and $\omega^2=g(1+\cos k_zb)\,\Gamma\le2g\Gamma$. Both second-order terms of section 8 are therefore small beside the linear one when $\tau_0\hbar N/M\ll1$.

The remaining values are in the numerical output below.

## Calculated quantities

```
TESTS
screw lattice vs flux sheets, largest level error: 1.2e-14 hopping
screw vs perfect lattice, largest level change: 0.390 hopping
test wave k = 1.3, alpha = 0.3 (dimensionless)
width from summed angles: 1.0048; formula: 1.0069 (dimensionless)
momentum outflow, largest error: 2.1e-14 (dimensionless)
EXAMPLE INPUTS
lattice parameter (rough): 0.361 nm
background resistivity (rough): 1.70 uohm cm
dislocation density: 1.0e+11 cm^-2
temperature: 300 K
EXAMPLE RESULTS
Burgers vector b: 0.2553 nm
electron density: 8.502e+28 m^-3
Fermi wavevector kF: 13.604 nm^-1
Fermi energy: 7.05 eV
Fermi velocity: 1.575e+06 m/s
k_z = kF/2: 6.802 nm^-1
k_perp: 11.781 nm^-1
phase k_z b: 1.7363 rad
sin^2(k_z b/2): 0.5824
transport width: 0.0989 nm = 9.886e-11 m
transverse width: 0.0837 nm
dislocation scattering rate at this k_z: 1.348e+11 s^-1
background scattering rate: 4.073e+13 s^-1
kF b: 3.4725
Fermi average S: 0.3940
prefactor 2 hbar/(n e^2): 9.664e-26 ohm m^3
added resistivity per line density, across lines: 3.807e-26 ohm m^3
same, random line directions: 2.538e-26 ohm m^3
added resistivity across lines: 0.00381 uohm cm = 3.807e-11 ohm m
added / background resistivity: 2.24e-03
NEGLECTED EFFECTS
S with half shear coupling: 0.1354
S for two independent half-b lines: 0.2708
S with hard core of radius b/2: 2.781
S with hard core of radius b: 4.792
hard core b / phase-only ratio: 12.16
specific resistivity with hard core b: 4.631e-25 ohm m^3
thermal energy / Fermi energy: 3.67e-03
background mean free path: 38.7 nm
mean line spacing: 31.6 nm
Fermi wavelength: 0.462 nm
full / linear added resistivity, room temperature: 0.9984
background weakened by factor: 100
full / linear then, mixed line signs: 0.8786
full / linear then, equal line signs: 1.0225
```
